**Windowed and Padé spectra from a finite dipole record**

A record of length T with window W gives each line, of energy ω_n and oscillator strength f_n, the profile K(Δ) = ∫₀ᵀ W(t) cos(Δt) dt, while a Padé approximant in z = exp(iωτ), with sampling interval τ, continues the record as a sum of exponentials. The program asserts that the closed forms of K for four windows agree with quadrature, and that the windowed spectra of propagated NH₃ (time-dependent Hartree–Fock, 6-31G) agree with lines from an independent diagonalization to within 0.5 % of the maximum. It also asserts that twelve samples recover three model lines while ten do not, and that the cubic window needs more than five times the Padé run in that model. For NH₃ it asserts limits on the errors of the Padé curve, energies and strengths, and that the cubic-window run is longer than the Padé run. For a kick along the threefold axis, which excites one symmetry only, the output shows that a pair 0.49 eV apart is resolved after 8.8 fs with the cubic window and after 1.04 fs with Padé, the shortest such record in a scan in steps of 25 samples. The Padé curve error is 0.037 % of the maximum for all four record lengths and both singular-value cutoffs printed. With 1 % added noise the largest Padé energy error rises to 0.05 eV, while the 12 fs cubic-window spectrum changes by 0.2 % of its maximum.

## Check in Python

```python
# Result under test: a finite dipole record of length T with window W gives
#   Im alpha_T(w) = sum_n f_n/(2 w_n) [K(w-w_n) - K(w+w_n)],
#   K(D) = integral_0^T W(t) cos(D t) dt,
# while a Pade approximant in z = exp(i w tau) recovers discrete lines from
# a much shorter low-noise record. w_n: line energies, f_n: oscillator
# strengths, tau: sampling interval. Internal algebra is in atomic units.
# Examples: a three-line model, and NH3 with fixed nuclei in time-dependent
# Hartree-Fock, 6-31G basis, kicked along its threefold axis.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import toeplitz
from scipy.optimize import brentq
from pyscf import gto, scf

EV = constants.physical_constants["Hartree energy in eV"][0]
FS = constants.physical_constants["atomic unit of time"][0] * 1e15
BOHR = constants.physical_constants["Bohr radius"][0] * 1e10

# Window shapes on 0 <= s <= 1 and their cosine transforms divided by T.
DECAY = 3.0
windows = {
    "rectangle": lambda s: np.ones_like(s),
    "triangle": lambda s: 1 - s,
    "cubic": lambda s: 1 - 3 * s**2 + 2 * s**3,
    "exponential": lambda s: np.exp(-DECAY * s),
}


def kernel(name, x):
    # The small floor avoids 0/0; its relative effect is below 1e-4.
    x = np.maximum(np.abs(x), 0.01)
    if name == "rectangle":
        return np.sin(x) / x
    if name == "triangle":
        return (1 - np.cos(x)) / x**2
    if name == "cubic":
        return 6 * (2 * (1 - np.cos(x)) - x * np.sin(x)) / x**4
    edge = np.exp(-DECAY) * (x * np.sin(x) - DECAY * np.cos(x))
    return (DECAY + edge) / (DECAY**2 + x**2)


scan = np.arange(0.01, 400, 0.01)
shape = {}
for name, window in windows.items():
    for x in (0.3, 5.0, 17.0, 60.0):
        direct = quad(lambda s: float(window(np.float64(s))) * np.cos(x * s),
                      0, 1, limit=200)[0]
        assert abs(direct - kernel(name, x)) < 1e-7
    peak = float(kernel(name, 0.01))
    half = brentq(lambda x: float(kernel(name, x)) - peak / 2, 0.01, 6)
    values = kernel(name, scan)
    low = np.argmin(values)
    shape[name] = (peak, 2 * half, values[low] / peak, scan[low])
for name in ("triangle", "cubic"):
    area = 2 * np.sum(kernel(name, scan)) * 0.01
    assert abs(area - np.pi) < 0.02  # finite scan range and first cell
assert shape["triangle"][2] >= 0
assert shape["rectangle"][2] < -0.2 and shape["cubic"][2] < 0
safe_x = DECAY * np.sqrt(np.exp(2 * DECAY) - 1)
assert np.all(kernel("exponential", scan[scan < safe_x]) >= 0)
exp_depth = -np.exp(-2 * DECAY) / (4 * DECAY)
scan_depth = shape["exponential"][2] * shape["exponential"][0]
assert abs(scan_depth / exp_depth - 1) < 0.05


def windowed_formula(name, w, length, energies, weights):
    resonant = kernel(name, (w[:, None] - energies) * length)
    counter = kernel(name, (w[:, None] + energies) * length)
    return length * ((resonant - counter) * weights / (2 * energies)).sum(1)


def shortest_cubic_run(energies, weights, members):
    # Both lines must give a local maximum within a tenth of their separation,
    # for the returned time and every longer time on the 0.1 fs grid.
    centers = energies[members]
    offset = np.linspace(-1, 1, 41) * (centers[1] - centers[0]) / 10
    shortest = None
    for tenth in range(3000, 1, -1):
        for center in centers:
            curve = windowed_formula("cubic", center + offset,
                                     tenth / 10 / FS, energies, weights)
            if np.argmax(curve) in (0, 40):
                return shortest
        shortest = tenth / 10
    return shortest


def pade(samples, cutoff):
    size = len(samples) // 2
    c = samples[:2 * size]
    matrix = toeplitz(c[size - 1:2 * size - 1], c[size - 1::-1])
    tail = np.linalg.lstsq(matrix, -c[size:], rcond=cutoff)[0]
    denominator = np.r_[1.0, tail]
    numerator = np.convolve(denominator, c)[:size]
    return numerator, denominator


def pade_lines(ratio, interval, targets):
    # Assign to each target the nearest pole; return energy, strength, index.
    numerator, denominator = ratio[0][::-1], ratio[1][::-1]
    roots = np.roots(denominator)
    points = np.exp(1j * np.asarray(targets) * interval)
    index = np.array([np.argmin(abs(roots - p)) for p in points])
    pole = roots[index]
    found = np.angle(pole) / interval
    residue = (np.polyval(numerator, pole)
               / np.polyval(np.polyder(denominator), pole))
    return found, (2j * found * residue / pole).real, index


# Three model lines need twelve samples; ten are not enough.
toy_energy = np.array([6.0, 6.2, 9.0]) / EV
toy_interval = 0.2 / FS
toy_time = np.arange(12) * toy_interval
toy_signal = np.sin(np.outer(toy_time, toy_energy)) @ (1 / toy_energy)
toy_error = {}
for count in (10, 12):
    found = pade_lines(pade(toy_signal[:count], 1e-14), toy_interval,
                       toy_energy)
    toy_error[count] = max(abs(found[0] - toy_energy)) * EV
    if count == 12:
        assert max(abs(found[1] - 1)) < 1e-6
assert toy_error[12] < 1e-7 and toy_error[10] > 0.05
toy_pade_fs = toy_time[-1] * FS
toy_cubic_fs = shortest_cubic_run(toy_energy, np.ones(3), np.array([0, 1]))
assert toy_cubic_fs is not None and toy_cubic_fs > 5 * toy_pade_fs

# NH3 ground state, threefold axis along z.
bond, angle = 1.01, 107.0
sin_polar = 2 / np.sqrt(3) * np.sin(np.radians(angle) / 2)
cos_polar = np.sqrt(1 - sin_polar**2)
atoms = [("N", (0.0, 0.0, 0.0))]
for phi in np.arange(3) * 2 * np.pi / 3:
    atoms.append(("H", (bond * sin_polar * np.cos(phi),
                        bond * sin_polar * np.sin(phi), bond * cos_polar)))
mol = gto.M(atom=atoms, basis="6-31g", unit="Angstrom", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol, mf.conv_tol_grad = 1e-12, 1e-7
mf.kernel()
assert mf.converged
coeff, orbital = mf.mo_coeff, mf.mo_energy
nbas, nocc = len(orbital), mol.nelectron // 2
eri = np.einsum("pqrs,pi,qj,rk,sl->ijkl", mol.intor("int2e"),
                coeff, coeff, coeff, coeff, optimize=True)
position = coeff.T @ mol.intor("int1e_r")[2] @ coeff

# Reference lines: diagonalize the singlet response matrices.
o, v = slice(0, nocc), slice(nocc, nbas)
dim = nocc * (nbas - nocc)
ovov = eri[o, v, o, v]
a_mat = (2 * ovov - eri[o, o, v, v].transpose(0, 2, 1, 3)).reshape(dim, dim)
a_mat = a_mat + np.diag((orbital[None, v] - orbital[o, None]).ravel())
b_mat = (2 * ovov - ovov.transpose(0, 3, 2, 1)).reshape(dim, dim)
diff_value, diff_vector = np.linalg.eigh(a_mat - b_mat)
assert diff_value.min() > 0
root = (diff_vector * np.sqrt(diff_value)) @ diff_vector.T
square, mode = np.linalg.eigh(root @ (a_mat + b_mat) @ root)
assert square.min() > 0
energy = np.sqrt(square)
strength = 4 * (mode.T @ root @ position[o, v].ravel())**2
active = strength > 1e-10  # lines of other symmetries have zero strength
energy, strength = energy[active], strength[active]

# Nonlinear propagation of the density change after two opposite kicks.
step_fs, stride, long_fs = 0.0015, 2, 12.0
step, tau = step_fs / FS, stride * step_fs / FS
steps = round(long_fs / step_fs)
kick_inv_angstrom = 1e-7
kick = kick_inv_angstrom * BOHR
ground = np.diag((np.arange(nbas) < nocc).astype(float))
level_gap = orbital[:, None] - orbital[None, :]
coupling = 2 * eri.transpose(0, 1, 3, 2) - eri.transpose(0, 3, 1, 2)
coupling = np.ascontiguousarray(coupling.reshape(nbas**2, nbas**2).T)


def kicked_change(momentum):
    # Commutator series of the kicked density minus the ground density;
    # it avoids subtracting two nearly equal matrices.
    term, total = ground.astype(complex), 0
    for order in range(1, 5):
        term = -1j * momentum / order * (position @ term - term @ position)
        total = total + term
    return total


def derivative(change):
    parts = np.concatenate((change.real, change.imag)).reshape(4, -1)
    parts = (parts @ coupling).reshape(2, 2, nbas, nbas)
    field = parts[0] + 1j * parts[1]
    product = field @ (ground + change)
    return -1j * (level_gap * change + product
                  - product.conj().transpose(0, 2, 1))


change = np.array([kicked_change(kick), kicked_change(-kick)])
record = np.zeros((steps // stride + 1, 2))
for n in range(steps + 1):
    if n % stride == 0:
        record[n // stride] = -2 * (change.real.reshape(2, -1)
                                    @ position.ravel())
    if n < steps:
        k1 = derivative(change)
        k2 = derivative(change + step / 2 * k1)
        k3 = derivative(change + step / 2 * k2)
        k4 = derivative(change + step * k3)
        change = change + step / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
signal = (record[:, 0] - record[:, 1]) / (2 * kick)
times = np.arange(len(signal)) * tau
duration = times[-1]

grid = np.arange(5, 45, 0.05) / EV
quadrature = np.full(len(times), tau)
quadrature[[0, -1]] /= 2
sine = np.sin(np.outer(grid, times))
lobe, formula_error = {}, {}
for name, window in windows.items():
    data_curve = sine @ (signal * window(times / duration) * quadrature)
    formula = windowed_formula(name, grid, duration, energy, strength)
    formula_error[name] = max(abs(data_curve - formula)) / max(formula)
    assert formula_error[name] < 5e-3  # time-step and sampling error
    lobe[name] = min(data_curve) / max(data_curve)

# The Pade record keeps every second sample. Higher lines may fold down,
# but none may enter the spectrum below 45 eV.
pade_signal, pade_tau = signal[::2], 2 * tau
period = 2 * np.pi / pade_tau
folded = abs((energy + period / 2) % period - period / 2)
high = energy > 45 / EV
assert np.all(folded[high] > 45 / EV)
short_count, cutoff, coarse_cutoff = 750, 1e-13, 1e-10
fine = np.arange(5, 45, 0.01) / EV
eta = 0.05 / EV
z = np.exp(1j * (fine + 1j * eta) * pade_tau)
exact_curve = (strength / (energy**2 - (fine[:, None] + 1j * eta)**2)
               ).sum(axis=1).imag


def spectrum_error(ratio):
    curve = (pade_tau * np.polyval(ratio[0][::-1], z)
             / np.polyval(ratio[1][::-1], z)).imag
    return max(abs(curve - exact_curve)) / max(exact_curve)


convergence = {}
for count in (200, 300, 500, short_count):
    ratio = pade(pade_signal[:count], cutoff)
    coarse = pade(pade_signal[:count], coarse_cutoff)
    convergence[count] = (spectrum_error(ratio), spectrum_error(coarse))
assert convergence[short_count][0] < 0.02, f"curve errors {convergence}"
bright = np.flatnonzero((energy < 45 / EV) & (strength > 0.01))
found_energy, found_strength, _ = pade_lines(ratio, pade_tau, energy[bright])
clean_error = max(abs(found_energy - energy[bright])) * EV
strength_error = max(abs(found_strength - strength[bright]))
assert clean_error < 0.005, f"energy error {clean_error} eV"
assert strength_error < 0.001, f"strength error {strength_error}"

# Closest listed pair at least 0.1 eV apart, and shortest resolving runs
# on scans in steps of 0.1 fs (cubic window) and 25 samples (Pade).
gaps = np.diff(energy[bright])
chosen = np.argmin(np.where(gaps >= 0.1 / EV, gaps, np.inf))
pair, gap = bright[chosen:chosen + 2], gaps[chosen]


def pade_resolves(count):
    e, f, index = pade_lines(pade(pade_signal[:count], cutoff), pade_tau,
                             energy[pair])
    return (index[0] != index[1] and max(abs(e - energy[pair])) < gap / 10
            and max(abs(f / strength[pair] - 1)) < 0.2)


pade_count, trial = None, short_count
while trial >= 25 and pade_resolves(trial):
    pade_count, trial = trial, trial - 25
assert pade_count is not None
pade_fs = (pade_count - 1) * pade_tau * FS
cubic_fs = shortest_cubic_run(energy, strength, pair)
assert cubic_fs is not None
assert cubic_fs > pade_fs, f"cubic {cubic_fs} fs, Pade {pade_fs} fs"

# Largest possible signal difference between an equal pair and one line.
t = np.linspace(0, pade_fs / FS, 4000)
middle = energy[pair].mean()
merged = max(abs(np.sin((middle - gap / 2) * t)
                 + np.sin((middle + gap / 2) * t)
                 - 2 * np.sin(middle * t))) / 2
merge_bound = (gap * pade_fs / FS)**2 / 8
assert merged <= merge_bound + 1e-12

# Noise is given relative to the largest dipole value.
rng = np.random.default_rng(7)
noise = rng.standard_normal(len(signal)) * max(abs(signal))
noise_error = {}
for level in (1e-6, 1e-4, 1e-2):
    noisy_samples = (signal + level * noise)[::2][:short_count]
    noisy = pade(noisy_samples, max(cutoff, level))
    e = pade_lines(noisy, pade_tau, energy[bright])[0]
    noise_error[level] = max(abs(e - energy[bright])) * EV
assert noise_error[1e-2] > max(0.01, 10 * clean_error), f"{noise_error}"
cubic_weights = windows["cubic"](times / duration) * quadrature
fourier_noise = (max(abs(sine @ (1e-2 * noise * cubic_weights)))
                 / max(sine @ (signal * cubic_weights)))
assert fourier_noise < 0.02

print(f"model lines {', '.join(f'{e * EV:.1f}' for e in toy_energy)} eV")
print(f"model sampling interval {toy_interval * FS:.2f} fs")
print(f"model, 10 samples: largest energy error {toy_error[10]:.3f} eV")
print(f"model, 12 samples: largest energy error {toy_error[12]:.1e} eV")
print(f"model Pade run {toy_pade_fs:.2f} fs; cubic run {toy_cubic_fs:.1f} fs")
print(f"NH bond {bond:.2f} angstrom; HNH angle {angle:.1f} degrees")
print(f"basis functions {nbas}; active response lines {len(energy)}")
print(f"kick {kick_inv_angstrom:.1e} 1/angstrom; time step {step_fs:.4f} fs")
print(f"sampling: Fourier {tau * FS:.4f} fs; Pade {pade_tau * FS:.4f} fs")
if np.any(energy > period / 2):
    lowest = min(folded[energy > period / 2]) * EV
    print(f"lowest folded core energy {lowest:.1f} eV")
print(f"long run {duration * FS:.2f} fs; exponential decay a {DECAY:.1f}")
for name, (peak, width, depth, place) in shape.items():
    print(f"{name}: K(0)/T {peak:.4f}; FWHM*T {width:.4f}; "
          f"long-run FWHM {width / duration * EV:.4f} eV")
    text = (f"kernel lobe {100 * depth:.4f} % at x {place:.2f}"
            if depth < 0 else "kernel has no negative lobe")
    print(f"  {text}; NH3 min/max {100 * lobe[name]:.4f} %")
print(f"exponential kernel nonnegative up to x {safe_x:.2f}")
print(f"largest window formula error {100*max(formula_error.values()):.4f} %")
print(f"display half-width {eta * EV:.3f} eV; Pade curve error, % of maximum,"
      f" for cutoffs {cutoff:.0e} | {coarse_cutoff:.0e}")
for count, (error, coarse_error) in convergence.items():
    print(f"  {count} samples, {(count - 1) * pade_tau * FS:.3f} fs: "
          f"{100 * error:.2e} | {100 * coarse_error:.2e}")
print("listed lines: reference eV, f | Pade eV, f (longest record above)")
for n, e, f in zip(bright, found_energy, found_strength):
    print(f"  {energy[n]*EV:.4f}, {strength[n]:.4f} | {e*EV:.4f}, {f:.4f}")
print(f"chosen pair {energy[pair[0]]*EV:.4f} and {energy[pair[1]]*EV:.4f} eV")
print(f"pair separation {gap * EV:.4f} eV")
print(f"shortest cubic-window run {cubic_fs:.1f} fs")
print(f"shortest scanned Pade run {pade_fs:.3f} fs; samples {pade_count}")
print(f"run-length ratio {cubic_fs / pade_fs:.2f}")
print(f"equal-pair difference {merged:.4f}; bound {merge_bound:.4f}")
print(f"Pade largest energy error without added noise {clean_error:.1e} eV")
for level, error in noise_error.items():
    print(f"  with relative noise {level:.0e}: {error:.1e} eV")
print(f"long cubic transform, noise 1e-2: change {100*fourier_noise:.3f} %")
print("no test failed")
```

It prints:

```
model lines 6.0, 6.2, 9.0 eV
model sampling interval 0.20 fs
model, 10 samples: largest energy error 0.112 eV
model, 12 samples: largest energy error 1.3e-11 eV
model Pade run 2.20 fs; cubic run 21.3 fs
NH bond 1.01 angstrom; HNH angle 107.0 degrees
basis functions 15; active response lines 15
kick 1.0e-07 1/angstrom; time step 0.0015 fs
sampling: Fourier 0.0030 fs; Pade 0.0060 fs
lowest folded core energy 240.3 eV
long run 12.00 fs; exponential decay a 3.0
rectangle: K(0)/T 1.0000; FWHM*T 3.7910; long-run FWHM 0.2079 eV
  kernel lobe -21.7236 % at x 4.49; NH3 min/max -21.8990 %
triangle: K(0)/T 0.5000; FWHM*T 5.5663; long-run FWHM 0.3053 eV
  kernel has no negative lobe; NH3 min/max -0.0024 %
cubic: K(0)/T 0.5000; FWHM*T 6.2231; long-run FWHM 0.3413 eV
  kernel lobe -2.2231 % at x 7.31; NH3 min/max -2.2229 %
exponential: K(0)/T 0.3167; FWHM*T 6.5540; long-run FWHM 0.3595 eV
  kernel lobe -0.0652 % at x 117.84; NH3 min/max -0.0376 %
exponential kernel nonnegative up to x 60.18
largest window formula error 0.0232 %
display half-width 0.050 eV; Pade curve error, % of maximum, for cutoffs 1e-13 | 1e-10
  200 samples, 1.194 fs: 3.70e-02 | 3.70e-02
  300 samples, 1.794 fs: 3.70e-02 | 3.70e-02
  500 samples, 2.994 fs: 3.70e-02 | 3.70e-02
  750 samples, 4.494 fs: 3.70e-02 | 3.70e-02
listed lines: reference eV, f | Pade eV, f (longest record above)
  8.7236, 0.1081 | 8.7236, 0.1081
  18.3799, 0.8375 | 18.3799, 0.8375
  29.4197, 0.0872 | 29.4197, 0.0872
  33.5218, 0.3220 | 33.5218, 0.3220
  34.0125, 0.3565 | 34.0125, 0.3565
  41.4012, 2.1016 | 41.4012, 2.1016
chosen pair 33.5218 and 34.0125 eV
pair separation 0.4907 eV
shortest cubic-window run 8.8 fs
shortest scanned Pade run 1.044 fs; samples 175
run-length ratio 8.43
equal-pair difference 0.0702; bound 0.0757
Pade largest energy error without added noise 2.7e-05 eV
  with relative noise 1e-06: 2.7e-05 eV
  with relative noise 1e-04: 4.9e-04 eV
  with relative noise 1e-02: 4.7e-02 eV
long cubic transform, noise 1e-2: change 0.211 %
no test failed
```
